# Spurious volume of a charged oxygen vacancy in a periodic cell

## Problem

A doubly charged oxygen vacancy, $q=+2e$, sits in a cubic supercell of MgO with edge $L$ and volume $\Omega=L^3$. The cell repeats periodically, and a uniform background neutralises it. The ions are relaxed at every volume.

The periodic images contribute a Madelung energy $E_M$. Find

1. the pressure $p_M$ that $E_M$ adds to the cell,
2. the error $\Delta V_M$ that this pressure causes in the relaxation volume,
3. the smallest supercell for which $|\Delta V_M|$ is below 0.5 Å$^3$.

**Data**

- Static dielectric constant: $\varepsilon=$ 9.8 (room temperature; compiled value, Hong 2013).
- Elastic constants: $C_{11}=$ 306 GPa and $C_{12}=$ 95 GPa (compiled values, Råsander 2015).
- Edge of the conventional cubic cell: $a=$ 4.2 Å, an assumed parameter.
- Volume dependence of the screening: $g\equiv d\ln\varepsilon/d\ln\Omega=$ 3, also an assumed parameter.

The supercells contain $n\times n\times n$ conventional cells, so $L=na$. Because $a$ and $g$ are assumed, the numerical answers belong to this model of MgO.

**Conventions.** Formulas are in SI units. Pressure is $p=-dE/d\Omega$ at fixed charge and cubic shape, so a positive $p$ pushes the cell outwards. The average electrostatic potential of the point-charge array and its background is set to zero. All energy terms other than $E_M$, including any that depend on the reference potential, are kept apart and are not corrected here.

## Solution

### Step 1: the Madelung energy

Treat the vacancy as a point charge in a linear, isotropic dielectric. The images and the background produce at its site the potential

$$\phi=-\frac{\alpha q}{4\pi\varepsilon_0\varepsilon L}.$$

The interaction energy per cell is half of $q\phi$, since each pair is shared between two cells:

$$E_M=-\frac{\alpha q^2}{8\pi\varepsilon_0\varepsilon L}.$$

For a cubic array, Ewald summation with splitting parameter $\sqrt{\pi}/L$ gives

$$\alpha=3-\sum_{\mathbf n\neq 0}\left[\frac{\operatorname{erfc}(\sqrt{\pi}\,|\mathbf n|)}{|\mathbf n|}+\frac{e^{-\pi|\mathbf n|^2}}{\pi|\mathbf n|^2}\right],$$

where $\mathbf n$ runs over integer vectors. The shells $|\mathbf n|^2=1,2,3,4,5$ hold 6, 12, 8, 6 and 24 vectors. Their sum gives $\alpha=$ 2.8373.

> **Predict.** Should $\varepsilon$ be the static or the high-frequency constant?

The ions relax, so both electrons and ions screen the charge. The static constant applies.

For $n=2$, $L=$ 8.40 Å. With $e^2/(4\pi\varepsilon_0)=$ 14.40 eV Å and $q^2=4e^2$,

$$E_M=-\frac{2.8373\times4\times 14.40\ \text{eV Å}}{2\times 9.8\times 8.40\ \text{Å}}=−0.993\ \text{eV}.$$

### Step 2: the pressure

> **Predict.** If the cell expands, which factors in $E_M$ change?

Two do: the edge $L=\Omega^{1/3}$ and the dielectric constant $\varepsilon(\Omega)$. Take the logarithm of the magnitude:

$$\ln|E_M|=\text{constant}-\tfrac13\ln\Omega-\ln\varepsilon.$$

Differentiation with respect to $\ln\Omega$ gives

$$\frac{\Omega}{E_M}\frac{dE_M}{d\Omega}=-\left(\frac13+g\right).$$

The pressure is minus the volume derivative, hence

$$\boxed{p_M=\frac{E_M}{\Omega}\left(\frac13+\frac{d\ln\varepsilon}{d\ln\Omega}\right)}$$

> **Predict the sign** before inserting numbers.

$E_M$ is negative and the bracket is positive, so $p_M$ is negative: the Madelung term pulls the cell inwards. For $n=2$, $\Omega=$ 593 Å$^3$ and the bracket is 3.33, so

$$p_M=\frac{−0.993\ \text{eV}}{593\ \text{Å}^3}\times 3.33=−0.894\ \text{GPa}.$$

### Step 3: from pressure to volume

Let $\Omega_0$ be the volume of the perfect supercell at zero pressure, and $\Delta V$ the volume change caused by the defect. To first order in $\Delta V/\Omega_0$, the host responds with the pressure $-K\Delta V/\Omega_0$, where $K$ is its bulk modulus. Let $p_d$ be the defect pressure from all terms other than $E_M$. The relaxed cell has zero total pressure:

$$-K\frac{\Delta V}{\Omega_0}+p_d+p_M=0.$$

> **Predict.** Which part of $\Delta V$ comes from the images?

The equation is linear, so the two pressures give separate volumes. The Madelung part, with $p_M$ evaluated at $\Omega_0$, is

$$\boxed{\Delta V_M=\frac{\Omega_0p_M}{K}=\frac{E_M}{K}\left(\frac13+\frac{d\ln\varepsilon}{d\ln\Omega}\right)}$$

For a cubic crystal, a relative volume change $\theta$ means a strain $\theta/3$ along each axis. The elastic energy density is then $\tfrac12\theta^2(C_{11}+2C_{12})/3$, which identifies

$$K=\frac{C_{11}+2C_{12}}{3}=165\ \text{GPa}=1.032\ \text{eV/Å}^3.$$

For $n=2$ this gives

$$\Delta V_M=\frac{−0.993\ \text{eV}\times 3.33}{1.032\ \text{eV/Å}^3}=−3.21\ \text{Å}^3.$$

The Madelung term alone lowers the apparent relaxation volume by this magnitude. To remove the Madelung part, subtract the signed error:

$$\Delta V_{\text{corrected}}=\Delta V_{\text{apparent}}-\Delta V_M.$$

Subtracting a negative number raises the volume.

> **Check yourself.** What would you get by holding $\varepsilon$ fixed as the cell expands?

The bracket would shrink to $1/3$, and the error would appear to be −0.321 Å$^3$. In this model the change of screening contributes 9.00 times as much as the change of distance.

### Step 4: the size dependence

> **Predict.** When $L$ doubles, by what factors do $p_M$ and $\Delta V_M$ fall?

The pressure contains $E_M/\Omega\propto L^{-4}$, so it falls by a factor of 16. Converting it to a volume multiplies it by $\Omega_0\propto L^3$. What remains is $\Delta V_M\propto L^{-1}$, which falls by a factor of 2.

| $n$ | $L$ (Å) | $E_M$ (eV) | $p_M$ (GPa) | $\Delta V_M$ (Å$^3$) |
|---|---|---|---|---|
| 2 | 8.40 | −0.993 | −0.894 | −3.21 |
| 3 | 12.6 | −0.662 | −0.177 | −2.14 |
| 4 | 16.8 | −0.496 | −0.0559 | −1.60 |

A small residual pressure is therefore no proof of a small volume error: the pressure acts on a cell whose volume grows as $L^3$.

### Step 5: the cell that meets the target

Since $|\Delta V_M|\propto 1/n$, scale from the $n=2$ result:

$$n>2\times\frac{3.21\ \text{Å}^3}{0.5\ \text{Å}^3}=12.8.$$

The smallest whole number is $n=$ 13. A conventional rock-salt cell has 8 lattice sites, so this supercell has $8n^3=$ 17576 sites, one of them vacant.

## Answer

For the $n=2$ cell, the Madelung pressure is −0.894 GPa and its contribution to the error in the relaxation volume is −3.21 Å$^3$. Meeting the target by size alone takes $n=$ 13. At any smaller $n$, subtracting $\Delta V_M$ removes the same first-order Madelung contribution, provided that $\varepsilon$, $g$ and $K$ are known.